\section*{Surface Green functions by layer doubling: convergence and cost of Lopez Sancho-Rubio decimation}

\section{A chain that can be solved by hand}

Take a half-infinite chain of identical layers $n=0,1,2,\dots$, with one orbital per layer, orbital energy zero and real hopping $t$ between neighbours. We want its surface Green function $G=G_{00}$, where $(z-H)G=1$, $z=E+i\eta$ and $\eta>0$. The local density of states at the surface, broadened by $\eta$, is $-\operatorname{Im}G/\pi$. The algebra is in atomic units, $\hbar=1$; numbers are in eV and angstrom.

Below the surface the first column of $G$ obeys $zG_{n0}=t(G_{n-1,0}+G_{n+1,0})$. Its solutions are powers $\lambda^n$ with
\begin{equation}
\frac{z}{t}=\lambda+\frac1\lambda .
\label{eq:lam}
\end{equation}
The two roots have product one. Neither has modulus one, since $\lambda+1/\lambda$ would then be real while $z/t$ is not. So one root has $|\lambda|<1$, and a normalizable column must use it: $G_{n0}=\lambda^nG$. The surface equation $zG-tG_{10}=1$ gives $(z-t\lambda)G=1$, and since $z-t\lambda=t/\lambda$,
\begin{equation}
G=\frac{\lambda}{t}.
\label{eq:exact}
\end{equation}

For several orbitals per layer $\lambda$ is replaced by a set of decaying modes that must be found numerically. A scheme that avoids them is to build the crystal one layer at a time. A new layer placed on a slab of $N$ layers sees the old surface through two hops, so
\begin{equation}
G^{(N+1)}=\frac{1}{z-t^2G^{(N)}},\qquad G^{(1)}=\frac1z .
\label{eq:naive}
\end{equation}

How many layers does this need? In a slab of $N$ layers let $\psi_n=G^{(N)}_{n0}$, and extend it by $\psi_N=0$ and by a fictitious $\psi_{-1}$ chosen so that $z\psi_0=t(\psi_{-1}+\psi_1)$. The surface equation $z\psi_0-t\psi_1=1$ then reads $t\psi_{-1}=1$. The solution vanishing at $n=N$ is $\psi_n\propto\lambda^{n-N}-\lambda^{N-n}$, hence
\begin{equation}
G^{(N)}=\frac{\psi_0}{t\psi_{-1}}
=\frac1t\,\frac{\lambda^{-N}-\lambda^{N}}{\lambda^{-N-1}-\lambda^{N+1}}
=\frac{\lambda}{t}\,\frac{1-\lambda^{2N}}{1-\lambda^{2N+2}} .
\end{equation}
The error relative to $G$ is
\begin{equation}
r_N=\frac{G^{(N)}}{G}-1=-\frac{\lambda^{2N}(1-\lambda^2)}{1-\lambda^{2N+2}} .
\label{eq:rel}
\end{equation}
The exponent is $2N$ because the surface learns of the missing crystal through a wave that goes down to the cut and returns.

Write $\lambda=e^{i(k+i\kappa)}$ with $\kappa=-\ln|\lambda|>0$. Equation~\eqref{eq:lam} becomes $z=2t\cos(k+i\kappa)$, or
\begin{equation}
E=2t\cos k\cosh\kappa,\qquad \eta=-2t\sin k\sinh\kappa .
\label{eq:kappa}
\end{equation}
Inside the band, for $\eta\ll|t|\sin^2k$, this gives $E\simeq2t\cos k$ and
\begin{equation}
\kappa\simeq\frac{\eta}{v},\qquad v=\left|\frac{dE}{dk}\right|=2|t\sin k| .
\end{equation}
The broadening acts as an absorption rate, and $v/\eta$ is the number of layers over which an amplitude falls by $e$. Once $|\lambda|^{2N}\ll1$, \eqref{eq:rel} gives $|r_N|\simeq2|\sin k|e^{-2N\kappa}$, so a relative tolerance $\delta$ requires
\begin{equation}
N\simeq\frac{v}{2\eta}\ln\frac{2|\sin k|}{\delta}.
\label{eq:Nin}
\end{equation}

Take $t=-1$~eV, $E=0.6$~eV, $\eta=0.01$~eV and $\delta=10^{-9}$. Then $|\sin k|=0.954$, $v=1.908$~eV, the logarithm is $21.37$, and $N\simeq1.908\times21.37/0.02$, between 2038 and 2039. Running \eqref{eq:naive} takes 2039 layers. With a layer spacing of 2~\AA\ the amplitude decay length is 382~\AA. Each tenfold reduction of $\eta$ multiplies the work by ten.

The remedy cannot be to set $\eta=0$. Then $|\lambda|=1$ inside the band, and \eqref{eq:rel} gives $|r_N|=|\sin k/\sin((N+1)k)|\ge|\sin k|$: a finite slab has discrete levels, and its Green function does not converge to that of the half-space. Inside the band the limit $N\to\infty$ must precede $\eta\to0$.

\section{Joining equals instead of adding one}

The layer-by-layer scheme joins a slab of $N$ layers to a single layer, although an identical slab of $N$ layers is available at no cost. Joining two equal slabs would double the thickness. It needs more than the surface block, however, because the join also involves propagation across a slab. The quantities to carry along follow from eliminating every second layer.

Let each layer now hold $m$ orthonormal orbitals, with Hermitian block $h$ and couplings $H_{n,n+1}=V$, $H_{n+1,n}=V^\dagger$. The layers are taken thick enough that only neighbours couple. Write the equations for the first column $G_n\equiv G_{n0}$ as
\begin{align}
(z-s)G_0&=1+a\,G_1,\label{eq:surf}\\
(z-e)G_n&=b\,G_{n-1}+a\,G_{n+1}\qquad(n\ge1),\label{eq:bulk}
\end{align}
with $s=e=h$, $a=V$, $b=V^\dagger$ at the start. For odd $n$, with $g=(z-e)^{-1}$,
\begin{equation}
G_n=g\,(b\,G_{n-1}+a\,G_{n+1}).
\end{equation}
Insert this in the equations of the even layers:
\begin{align}
(z-s)G_0&=1+agb\,G_0+aga\,G_2,\\
(z-e)G_n&=bgb\,G_{n-2}+(bga+agb)G_n+aga\,G_{n+2}.
\end{align}
Moving the terms in $G_0$ and $G_n$ to the left restores the form of \eqref{eq:surf} and \eqref{eq:bulk}, with twice the spacing between layers and
\begin{equation}
\begin{aligned}
s&\to s+agb, & e&\to e+agb+bga,\\
a&\to aga, & b&\to bgb .
\end{aligned}
\label{eq:dec}
\end{equation}
All right-hand sides use the old values. This is the Lopez Sancho-Rubio decimation. After $i$ steps the survivors are the layers $0,N,2N,\dots$ with $N=2^i$, and the approximation to $G$ is
\begin{equation}
G_i^{\rm s}=(z-s_i)^{-1}.
\end{equation}

A step costs one inversion and six matrix products ($ag$, $bg$, and each of these times $a$ and $b$). A step of the matrix form of \eqref{eq:naive} costs one inversion and two products. The doubling step is dearer by a fixed factor and gains a factor of two in thickness every time. No inverse of $V$ occurs, so a singular coupling is allowed. If the surface layer has its own block $h_{\rm s}$, one starts from $s=h_{\rm s}$ and leaves the rest unchanged, because $s$ enters only its own update.

\section{What the renormalized blocks are}

Elimination adds to each surviving equation a combination of eliminated equations, chosen so that the eliminated amplitudes drop out. The eliminated layers form isolated slabs of $N-1$ layers. For such a slab, with Hamiltonian $K$, the matrix $z-K$ is invertible because $K$ is Hermitian and $\eta>0$. The combination is therefore unique, and removing the layers in $i$ rounds or all at once gives the same result. With $D=(z-K)^{-1}$ and its layers numbered $1$ to $N-1$, removal at once gives, for $N>1$,
\begin{equation}
\begin{aligned}
s_i&=h+VD_{11}V^\dagger, & a_i&=VD_{1,N-1}V,\\
e_i&=s_i+V^\dagger D_{N-1,N-1}V, & b_i&=V^\dagger D_{N-1,1}V^\dagger .
\end{aligned}
\label{eq:blocks}
\end{equation}

The expression for $s_i$ is also what one finds for an isolated slab of layers $0,\dots,N-1$ after removing all but layer 0. Hence $G_i^{\rm s}$ is exactly the surface block of a slab of $2^i$ layers: the method has the truncation error of \eqref{eq:naive} at $N=2^i$, reached in $i$ steps. In the same way $g_i=(z-e_i)^{-1}$ is the central block of a slab of $2N-1$ layers. For a Hermitian $K$ the spectral norm obeys $\|(z-K)^{-1}\|\le1/\eta$, and a block of a matrix has no larger norm than the whole. So every inverse in the recursion exists, and
\begin{equation}
\|g_i\|\le\frac1\eta,\qquad\|G_i^{\rm s}\|\le\frac1\eta .
\label{eq:gbound}
\end{equation}

In general both couplings have to be stored. From \eqref{eq:blocks}, $a_i^\dagger=V^\dagger D_{1,N-1}^\dagger V^\dagger$, and $D_{1,N-1}(z)^\dagger=D_{N-1,1}(z^*)$. Thus $a_i(z)^\dagger=b_i(z^*)$, which in general differs from $b_i(z)$. If $h$ and $V$ are real, $D$ is a symmetric matrix, so $b_i(z)=a_i(z)^{\rm T}$ and one coupling is enough.

\section{When to stop}

The Green function restricted to the surviving layers is the inverse of the renormalized matrix, so their product is one in either order. The $(0,0)$ element of one order and the $(N,0)$ element of the other are
\begin{equation}
(z-s_i)G_{00}-a_iG_{N0}=1,\qquad G_{N0}(z-s_i)-G_{NN}b_i=0 .
\end{equation}
The second gives $G_{N0}=G_{NN}b_iG_i^{\rm s}$. Put into the first, multiplied from the left by $G_i^{\rm s}$, it yields
\begin{equation}
G-G_i^{\rm s}=G_i^{\rm s}\,a_i\,G_{NN}\,b_i\,G_i^{\rm s}.
\label{eq:err}
\end{equation}
Each of the three Green functions has norm at most $1/\eta$, hence
\begin{equation}
\|G-G_i^{\rm s}\|\le\frac{\|a_i\|\,\|b_i\|}{\eta^3}.
\label{eq:stop}
\end{equation}
In exact arithmetic this is a safe stopping rule, built from matrices already in memory. It does not include rounding errors, so in a computation it cannot guarantee a tolerance below their size. It is cautious when the Green functions are far smaller than $1/\eta$.

The update $a_{i+1}=a_ig_ia_i$ and \eqref{eq:gbound} give
\begin{equation}
\frac{\|a_{i+1}\|}{\eta}\le\left(\frac{\|a_i\|}{\eta}\right)^2,
\label{eq:quad}
\end{equation}
and likewise for $b$. Once both couplings are below $\eta$, the bounds are squared at every step. This is the quadratic convergence of the method. Inequality \eqref{eq:quad} promises nothing while $\|a_i\|>\eta$, and that stage has to be examined separately.

\section{A waiting stage, then squaring}

For the chain, the corner element of a slab of $M$ layers follows from the earlier solution as $\psi_{M-1}/(t\psi_{-1})$, with $\psi_n\propto\lambda^{n-M}-\lambda^{M-n}$. With $M=N-1$ and two more factors of $t$,
\begin{equation}
a_i=t\,\frac{\lambda^{-1}-\lambda}{\lambda^{-N}-\lambda^{N}} .
\end{equation}
Since $\lambda^{-N}-\lambda^N=-2i\sin[N(k+i\kappa)]$ and $|\sin(x+iy)|^2=\sin^2x+\sinh^2y$,
\begin{equation}
|a_i|^2=t^2\,\frac{\sin^2k+\sinh^2\kappa}{\sin^2Nk+\sinh^2N\kappa}.
\label{eq:plateau}
\end{equation}
As long as $N\kappa\ll1$ the denominator hardly exceeds one. The coupling then stays near or above $|t\sin k|$ and varies irregularly with $N$. It falls once $N$ passes $1/\kappa\simeq v/\eta$, which takes about $\log_2(v/\eta)$ steps. Physically, a wave must be absorbed on its way across the slab before the far side stops mattering.

For $E=0.6$~eV and $\eta=0.05$~eV, $v/\eta=1.908/0.05\simeq38$ layers. The run gives
\begin{center}
\begin{tabular}{rrll}
step & $N$ & $|a_i|$ (eV) & $|r_N|$\\
0 & 1 & 1.00 & 1.6\\
2 & 4 & 1.01 & 6.1\\
4 & 16 & 0.89 & 0.98\\
6 & 64 & 0.36 & $6.6\times10^{-2}$\\
8 & 256 & $2.3\times10^{-3}$ & $2.8\times10^{-6}$\\
9 & 512 & $2.8\times10^{-6}$ & $4.1\times10^{-12}$\\
10 & 1024 & $4.2\times10^{-12}$ & $9.2\times10^{-24}$
\end{tabular}
\end{center}

The error at step 2 is larger than at the start. The levels of a slab are the real energies at which $G^{(N)}$ diverges, $\sin((N+1)k)=0$ with $\sin k\neq0$, or $E_j=2t\cos[\pi j/(N+1)]$. For $N=4$ one of them is $2|t|\cos(2\pi/5)=(\sqrt5-1)/2$~eV. Since $2.2<\sqrt5<2.3$, it lies between 0.60 and 0.65~eV, within $\eta$ of the chosen energy. The slab density of states there is 2.04~eV$^{-1}$, against 0.296~eV$^{-1}$ for the half-space. A large intermediate value is thus no sign of a fault, and a small change between two early steps would be no proof of convergence.

The final stage follows from \eqref{eq:rel}. With $\epsilon_i=G_i^{\rm s}-G=(\lambda/t)r_N$ and $N\to2N$,
\begin{equation}
\frac{\epsilon_{i+1}}{\epsilon_i^2}
=\frac{t}{\lambda}\frac{r_{2N}}{r_N^2}
=-\frac{t}{\lambda(1-\lambda^2)}\,
\frac{(1-\lambda^{2N+2})^2}{1-\lambda^{4N+2}}
\longrightarrow-\frac{t}{\lambda(1-\lambda^2)} .
\end{equation}
The modulus of the limit is 0.552~eV here, and the run from step 9 to step 10 reproduces it. The constant grows without limit as $\lambda\to\pm1$. The limit applies once $|\lambda|^{2N}\ll1$, when $|\epsilon_i|$ lies well below $|\lambda(1-\lambda^2)/t|$, so near a band edge the error must first fall to this small value before squaring starts. This concerns the size of the error, not the step number: the required $N$ is of order $1/\kappa$, which for small $\eta$ is smaller at the edge than inside the band, as shown below. The converged surface density of states is 0.2958~eV$^{-1}$, or 8.049 per hartree.

\section{A bound for every energy and every layer}

The chain suggests that the step number grows as $\log_2(1/\eta)$. An upper bound of this form holds for any $h$ and $V$. It needs a limit on propagation across a slab.

Let $K=K_0+U+U^\dagger$ be the Hamiltonian of a finite slab, where $K_0$ holds the blocks $h$ and $(U\psi)_n=V\psi_{n+1}$. Then $\|U\|\le\|V\|$. Multiply layer $n$ by $e^{\mu n}$ with $\mu>0$, that is, form $K_\mu=WKW^{-1}$ with $W_{nn}=e^{\mu n}$:
\begin{equation}
\begin{aligned}
K_\mu&=K_0+e^{-\mu}U+e^{\mu}U^\dagger\\
&=K_0+\cosh\mu\,(U+U^\dagger)+\sinh\mu\,(U^\dagger-U).
\end{aligned}
\end{equation}
The first two terms are Hermitian, and $\|U^\dagger-U\|\le2\|V\|$. For a unit vector $\psi$,
\begin{equation}
\|(z-K_\mu)\psi\|\ge\operatorname{Im}\langle\psi|z-K_\mu|\psi\rangle\ge\eta-2\|V\|\sinh\mu .
\end{equation}
Choose $\sinh\mu=\eta/(4\|V\|)$. The right side is then $\eta/2$, so $\|(z-K_\mu)^{-1}\|\le2/\eta$. Since $(z-K_\mu)^{-1}=W(z-K)^{-1}W^{-1}$, its block $(m,n)$ is $e^{\mu(m-n)}$ times that of $(z-K)^{-1}$. For $m<n$ one repeats the argument with $-\mu$. Together,
\begin{equation}
\|[(z-K)^{-1}]_{mn}\|\le\frac2\eta\,e^{-\mu|m-n|}.
\label{eq:ct}
\end{equation}

Next express the error through the original layers. Let $F$ be the Green function of the isolated slab $0,\dots,N-1$. In the half-space its last layer is driven by $VG_{N0}$, so $G_{00}=F_{00}+F_{0,N-1}VG_{N0}$. The equations multiplied from the right give likewise $G_{N0}=G_{NN}V^\dagger F_{N-1,0}$. As $F_{00}=G_i^{\rm s}$,
\begin{equation}
G-G_i^{\rm s}=F_{0,N-1}\,V\,G_{NN}\,V^\dagger F_{N-1,0}.
\end{equation}
Two crossings of the slab appear, as in the chain. With \eqref{eq:ct} and $\|G_{NN}\|\le1/\eta$,
\begin{equation}
\|G-G_i^{\rm s}\|\le\frac{4\|V\|^2}{\eta^3}\,e^{-2\mu(N-1)} .
\end{equation}
An absolute tolerance $\delta_{\rm a}$ is met when $N-1\ge L/(2\mu)$, where $L=\ln[4\|V\|^2/(\eta^3\delta_{\rm a})]$ is taken to be positive. The number of steps needed is therefore at most
\begin{equation}
i_{\max}=\left\lceil\log_2\!\left(1+\frac{L}{2\mu}\right)\right\rceil .
\label{eq:steps}
\end{equation}
For $\eta\ll\|V\|$, $\mu\simeq\eta/(4\|V\|)$, and the quantity to be rounded up is about $\log_2(\|V\|/\eta)+\log_2(2L)$. The last term grows only as the logarithm of a logarithm.

The decay rate behind this bound cannot be improved in general beyond a constant factor. Any $\mu$ with $2\|V\|\sinh\mu<\eta$ gives exponential decay. At the band centre of the chain $|\sin k|=1$, and \eqref{eq:kappa} gives $2|t|\sinh\kappa=\eta$, the limiting rate itself.

A three-orbital layer with a coupling of rank two and $\|V\|=1.091$~eV serves as a test. For $\eta=0.01$~eV and $\delta_{\rm a}=10^{-8}$~eV$^{-1}$, $\mu\simeq0.01/(4\times1.091)=0.00229$ and $L=33.8$. Then $L/(2\mu)\simeq7400$, whose binary logarithm is 12.9, so $i_{\max}=13$. The worst case on a grid of 25 energies between $-3$ and 3~eV took 11 steps. For $\eta=0.1$ and $0.001$~eV the worst counts were 8 and 14, against bounds of 10 and 17.

\section{Where the logarithm has another slope}

The bound is an upper limit; the growth at a given energy depends on $\kappa$. Inside the band of the chain, \eqref{eq:Nin} gives
\begin{equation}
i\simeq\log_2\frac{v}{\eta}+\log_2\!\left(\frac12\ln\frac{2|\sin k|}{\delta}\right),
\end{equation}
rounded up. The first term is the waiting stage. The second is the squaring stage, in which the tolerance enters through a double logarithm.

At the upper band edge, $E=2|t|$, set $\lambda=\pm e^{-q}$ with the sign of $t$. Then \eqref{eq:lam} becomes $2\cosh q=2+i\eta/|t|$. For small $q$ this is $q^2\simeq i\eta/|t|$, so
\begin{equation}
|q|\simeq\sqrt{\frac{\eta}{|t|}},\qquad
\kappa=\operatorname{Re}q\simeq\sqrt{\frac{\eta}{2|t|}} .
\end{equation}
With $|1-\lambda^2|\simeq2|q|$ the layer number is $N\simeq\ln(2|q|/\delta)/(2\kappa)$, provided $|q|\gg\delta$. The count then grows with slope one half, apart from the slow change of the logarithm. The group velocity vanishes at the edge, and the wave is absorbed within fewer layers.

If $\eta\to0$ at fixed $\delta$, the proviso fails. Equation~\eqref{eq:rel} tends to $r_N=-1/(N+1)$, and the count saturates. For $\delta=0.01$ one needs $N\ge99$, hence 7 steps, which the program finds at both $\eta=10^{-8}$ and $10^{-10}$~eV.

Outside the band of the chain, $\kappa$ stays finite as $\eta\to0$. At $E=2.5$~eV, $\lambda\to-1/2$ and $|r_N|\simeq\tfrac34\,2^{-2N}$. This exceeds $10^{-9}$ at $N=8$ and is below it at $N=16$, so 4 steps suffice. This chain has no surface state, as \eqref{eq:exact} has no pole there; the result is not claimed for a gap that contains one.

The counts for $\delta=10^{-9}$ are
\begin{center}
\begin{tabular}{lrrr}
$\eta$ (eV) & 0.6 eV & 2.0 eV & 2.5 eV\\
$10^{-1}$ & 8 & 6 & 4\\
$10^{-2}$ & 11 & 8 & 4\\
$10^{-4}$ & 18 & 11 & 4\\
$10^{-6}$ & 25 & 14 & 4
\end{tabular}
\end{center}
Over these five decades the count inside the band rises by 17, against $5\log_2 10=16.6$. At the edge it rises by 8, against half of that, 8.3.

At $\eta=0.01$~eV, 11 doublings replace the 2039 single layers of the first section, and $2^{11}=2048$ is the first power of two beyond that number. At $\eta=10^{-6}$~eV and $E=0.6$~eV, the result in double precision, taken a few steps past convergence, differs from \eqref{eq:exact} by about $10^{-14}$ of its value. This value belongs to one energy and is no guide to others: among 400 equally spaced energies from 0.55 to 0.65~eV, both ends included, at the same $\eta$, the largest relative deviation is several $10^{-9}$. One grid point, $0.580576$~eV, sets this maximum. It lies next to $2|t|\cos(13\pi/32)=0.580569$~eV, a level of the 31-layer slab whose central block is $g_4$. The maximum therefore depends strongly on the grid: with the upper end left out and the spacing adjusted to keep 400 points, it is below $10^{-10}$. Neither value bounds the loss. At that level itself the deviation is a few $10^{-7}$. At $E=0$ and $E=\sqrt2$~eV, levels of the slabs of one and three layers, it exceeds $10^{-6}$, so there a tolerance of $10^{-9}$ is not reached in double precision at this $\eta$. Rounding was not measured for smaller $\eta$. The numerical check also compares $G_i^{\rm s}$, $g_i$ and the block $a_i$ of \eqref{eq:blocks} with explicit slab inverses ($b_i$ is not compared directly), and the error formula \eqref{eq:err} with a half-space solution built from decaying modes.

\section*{Computed values}
\begin{verbatim}
Chain: onsite 0.0 eV, hop -1.0 eV, spacing 2.0 A
History at E = 0.6 eV, eta = 0.05 eV
step  layers  |coupling|/eV  rel. error  surface DOS/(1/eV)
  0      1  1.000e+00  1.618e+00  0.043905
  1      2  1.661e+00  1.471e+00  0.052076
  2      4  1.011e+00  6.146e+00  2.044606
  3      8  1.400e+00  8.136e-01  0.075179
  4     16  8.858e-01  9.759e-01  0.366808
  5     32  9.620e-01  3.252e-01  0.248856
  6     64  3.601e-01  6.564e-02  0.301549
  7    128  6.663e-02  2.273e-03  0.296509
  8    256  2.331e-03  2.772e-06  0.295804
  9    512  2.846e-06  4.133e-12  0.295805
 10   1024  4.243e-12  9.189e-24  0.295805
 11   2048  9.433e-24  4.541e-47  0.295805
|lam| = 0.974137, kappa = 0.026203 per layer
Smallest kappa over energy (band centre) = 0.024997 per layer
|next error / error^2|, step 9 to 10 = 0.552116 eV
Its predicted limit = 0.552116 eV
Exact surface DOS = 0.295805 1/eV = 8.0493 1/hartree
sin k = 0.953939, v = |dE/dk| = 1.907878 eV per layer
Steps for relative tolerance 1e-09
Energies: inside 0.6 eV, edge 2.0 eV, gap 2.5 eV
eta/eV  N inside (est.)  N edge (est.)  steps: inside edge gap
1e-01  203.8  45.31    8   6   4
1e-02  2038  135.2   11   8   4
1e-03  2.038e+04  401.7   15   9   4
1e-04  2.038e+05  1189   18  11   4
1e-05  2.038e+06  3502   21  12   4
1e-06  2.038e+07  1.026e+04   25  14   4
Growth over 5 decades: 17, 8, 0 steps
log2(10) = 3.3219 steps per decade
Edge, tolerance 0.01: 7 steps at eta = 1e-8 and 1e-10 eV
At eta = 0.01 eV: 2039 layers one by one, 11 doublings
Amplitude decay length there = 381.58 A
Rounding error at eta = 1e-06 eV: 1.3e-14 (relative)
Three-orbital layer: norm of V = 1.091380 eV, rank 2
Largest deviation from explicit slabs (1 to 32 layers) = 4.3e-15
Worst steps on 25 energies, -3 to 3 eV, tolerance 1e-08 1/eV
eta = 1e-01 eV: worst 8, upper bound 10
eta = 1e-02 eV: worst 11, upper bound 13
eta = 1e-03 eV: worst 14, upper bound 17
\end{verbatim}
